# Locating chlorine in chlorosilane from two rotational constants

## Question and data

The rotational spectrum of chlorosilane vapour, SiH₃Cl, is a fingerprint of this silicon precursor, and its shift on isotopic substitution carries structural information. The molecule is a symmetric top: silicon and chlorine lie on the threefold axis, and the three hydrogens form a ring around it.

The constants below belong to a rigid molecule whose geometry was optimized by restricted Hartree–Fock theory in the def2-SVP basis. They are model data, not measurements. Both species have the same geometry.

- \(B=6530.215\) MHz for ²⁸SiH₃³⁵Cl
- \(B'=6371.861\) MHz for ²⁸SiH₃³⁷Cl
- Masses in u: H 1.007825, ²⁸Si 27.976927, ²⁹Si 28.976495, ³⁵Cl 34.968853, ³⁷Cl 36.965903

The unprimed species is the parent, and a prime marks the substituted one. Lengths are in Å, masses in u and frequencies in MHz. Neutral-atom masses are placed at the nuclei. The rotational constant is \(B=h/(8\pi^2 I_b)\), where \(I_b\) is the moment of inertia about an axis through the centre of mass and perpendicular to the figure axis. In these units

\[
I_b=\frac{\kappa}{B},\qquad \kappa=\frac{h}{8\pi^2}=505379.008\ \text{MHz u Å}^2 .
\]

## (a) The substitution relation

**An atom on the figure axis, at coordinate \(z\) from the parent's centre of mass, gains mass \(\Delta m\). Relate \(z\) to the change of \(I_b\), and say whether the axial moment \(I_a\) can help.**

*Model answer.* Put the origin at the parent's centre of mass, with the figure axis along \(z\), and let \(M\) be the parent's mass. The extra mass sits at \((0,0,z)\), so the perpendicular moment about the old origin becomes

\[
I_{\text{old origin}}=I_b+\Delta m\,z^2 .
\]

The spectrum depends on the moment about the new centre of mass. Since \(\sum_i m_i z_i=0\) in the parent, that centre lies at

\[
s=\frac{\Delta m\,z}{M+\Delta m}.
\]

The parallel-axis theorem gives \(I_{\text{old origin}}=I_b'+(M+\Delta m)s^2\). Hence

\[
I_b'-I_b=\Delta m\,z^2-\frac{(\Delta m)^2z^2}{M+\Delta m}
=\Delta m\,z^2\,\frac{M}{M+\Delta m},
\]

and therefore

\[
|z|=\sqrt{\frac{I_b'-I_b}{\mu}},\qquad \mu=\frac{M\,\Delta m}{M+\Delta m}.
\]

This is Kraitchman's relation for an on-axis atom. It holds for any size of \(\Delta m\), provided the geometry is rigid and unchanged.

The added mass has \(x=y=0\). It creates no products of inertia, it raises the two perpendicular moments equally, and it adds nothing to \(I_a\). The molecule remains a symmetric top, and \(I_a\) contains no information about \(z\).

Two limits show what the formula means. For \(M\gg\Delta m\) the centre of mass hardly moves and \(\mu\to\Delta m\). For \(z\to0\) the moment does not change, so substitution is a poor way to locate an atom near the centre of mass.

## (b) The chlorine coordinate

**Calculate \(|z_{\rm Cl}|\). What error results if \(\Delta m\) is used in place of \(\mu\)?**

*Model answer.* The masses are

\[
M=27.976927+34.968853+3(1.007825)=65.96925\ \text{u},
\]
\[
\Delta m=1.997050\ \text{u},\qquad
\mu=\frac{65.96925\times1.997050}{67.96630}=1.938371\ \text{u}.
\]

The moments are

\[
I_b=\frac{505379.008}{6530.215}=77.390868,\qquad
I_b'=\frac{505379.008}{6371.861}=79.314192\ \text{u Å}^2 .
\]

All digits must be kept until the subtraction is done, because the difference is only about 2.5% of the parent's moment:

\[
|z_{\rm Cl}|=\sqrt{\frac{1.923324}{1.938371}}=\sqrt{0.992237}
=0.9961\ \text{Å}=1.882\ \text{bohr}.
\]

With \(\Delta m\) in place of \(\mu\) the result would be 0.9814 Å. That is 1.5% below the correct value, because the recoil of the centre of mass has been ignored.

## (c) Exchanging the parent

**Repeat the calculation with the chlorine-37 species as parent, and reconcile the two answers.**

*Model answer.* The parent mass is now \(M'=67.96630\) u and the mass change is \(-\Delta m\). The reduced mass is negative:

\[
\mu_{\rm ex}=\frac{M'(-\Delta m)}{M'-\Delta m}=-\frac{M'\Delta m}{M}=-2.0575\ \text{u}.
\]

The change of moment is negative too, so the ratio is positive:

\[
|z'_{\rm Cl}|=\sqrt{\frac{-1.923324}{-2.0575}}=0.9668\ \text{Å}.
\]

The atom has not moved; the origin has. The heavier chlorine draws the centre of mass towards itself by

\[
s=\frac{1.997050\times0.9961}{67.96630}=0.0293\ \text{Å},
\]

and \(0.9961-0.0293=0.9668\) Å. A substitution coordinate must therefore be quoted with its parent species.

## (d) From a coordinate to a structure

**The species ²⁹SiH₃³⁵Cl has \(B=6435.128\) MHz. Find the Si–Cl distance, justify the signs used, and find the Si–H distance.**

*Model answer.* Chlorine substitution alone gives a distance to the centre of mass, not a bond length. For silicon, with the same parent,

\[
\Delta I_b=\frac{505379.008}{6435.128}-77.390868=1.14355\ \text{u Å}^2,
\]
\[
\mu_{\rm Si}=\frac{65.96925\times0.999568}{66.96882}=0.98465\ \text{u},
\qquad |z_{\rm Si}|=1.0777\ \text{Å}.
\]

The relative sign follows from the centre-of-mass condition

\[
m_{\rm Cl}z_{\rm Cl}+m_{\rm Si}z_{\rm Si}+3m_{\rm H}z_{\rm H}=0 .
\]

Choose \(z_{\rm Cl}>0\). If \(z_{\rm Si}\) were also positive, then

\[
z_{\rm H}=-\frac{34.83+30.15}{3.0235}\approx-21.5\ \text{Å}.
\]

The hydrogens alone would then contribute about 1400 u Å² to a moment that is only 77 u Å². So \(z_{\rm Si}\) is negative, and

\[
r_{\rm SiCl}=0.9961+1.0777=2.0738\ \text{Å},\qquad
z_{\rm H}=-\frac{34.833-30.150}{3.0235}=-1.549\ \text{Å}.
\]

The radius \(\rho\) of the hydrogen ring follows from the parent's moment. Averaged over the ring, the squared distance from a perpendicular axis is \(z_{\rm H}^2+\rho^2/2\), so

\[
I_b=m_{\rm Cl}z_{\rm Cl}^2+m_{\rm Si}z_{\rm Si}^2
+3m_{\rm H}\left(z_{\rm H}^2+\tfrac12\rho^2\right).
\]

The three \(z^2\) terms add up to 74.4423 u Å². Then \(\rho^2=2(77.3909-74.4423)/3.0235=1.950\) Å². Along the axis the hydrogens lie \(1.549-1.078=0.471\) Å beyond silicon, which gives

\[
r_{\rm SiH}=\sqrt{1.950+0.471^2}=1.474\ \text{Å}.
\]

The optimized geometry behind the data has \(r_{\rm SiCl}=2.0738\) Å and \(r_{\rm SiH}=1.474\) Å. For a rigid molecule, three \(B\) constants thus recover the whole structure. The hydrogens are fixed far less well than the heavy atoms, because \(z_{\rm H}\) and \(\rho^2\) are small differences of large terms divided by a small mass. Errors of 1 kHz in the three constants give about \(1.5\times10^{-4}\) Å in \(r_{\rm SiH}\) but only \(1\times10^{-5}\) Å in \(r_{\rm SiCl}\). With constants averaged over the stretch as in (f), this route makes \(r_{\rm SiH}\) about 0.02 Å too long and \(r_{\rm SiCl}\) only about 0.001 Å too long.

## (e) Uncertainty of the constants

**Each \(B\) has an independent standard error of 1 kHz. Find the error of \(z_{\rm Cl}\).**

*Model answer.* Differentiating \(\mu z^2=\kappa/B'-\kappa/B\) gives

\[
2\mu z\,\delta z=-\frac{\kappa}{B'^2}\,\delta B'+\frac{\kappa}{B^2}\,\delta B .
\]

Independent errors add in quadrature. With a common standard error \(\sigma_B\),

\[
\sigma_z=\frac{\kappa\,\sigma_B}{2\mu|z|}\sqrt{\frac1{B^4}+\frac1{B'^4}} .
\]

The error in the difference of moments is \(1.72\times10^{-5}\) u Å², and \(1/(2\mu|z|)=0.259\) (u Å)⁻¹. Hence \(\sigma_z=4.5\times10^{-6}\) Å. The factor \(1/|z|\) is the weakness found in (a): the same errors matter more for an atom near the centre of mass.

## (f) Zero-point motion

**A real molecule yields vibrationally averaged constants. Let chlorine vibrate along the axis against a rigid SiH₃ group. In this model the ground-state constants are \(B_0=6514.360\) MHz and \(B_0'=6356.580\) MHz. Find the substitution coordinate \(z_s\). Compare it with the equilibrium value \(z_e\) from (b) and with the value \(z_0\) obtained by fitting \(B_0\) alone with the SiH₃ geometry fixed. Explain the pattern.**

*Model answer.* These constants come from Hartree–Fock energies at nine chlorine displacements between −0.28 and +0.28 Å, joined by a polynomial. The vibrational ground state was found by diagonalization on a grid, and \(\kappa/I_b\) was averaged over it.

The effective moments \(\kappa/B_0\) are 77.5792 and 79.5049 u Å². Their difference, 1.9256 u Å², gives

\[
z_s=\sqrt{1.9256/1.93837}=0.9967\ \text{Å}.
\]

For the single-constant fit, let \(m_f=31.0004\) u be the mass of SiH₃, \(R\) the equilibrium distance from its centre of mass to chlorine, and \(m_r=m_fm_{\rm Cl}/M=16.433\) u. Then

\[
I_b=I_f+m_rR^2,\qquad z_e=\frac{m_f}{M}R ,
\]

where \(I_f\) is the perpendicular moment of SiH₃ about its own centre of mass. Write the effective moment as \(I_0=I_b+\varepsilon\); here \(\varepsilon=0.1884\) u Å² for the parent. The fit replaces \(R^2\) by \(R^2+\varepsilon/m_r\), so

\[
z_0^2=z_e^2+\left(\frac{m_f}{M}\right)^2\frac{\varepsilon}{m_r}
=0.99224+0.00253,\qquad z_0=0.9974\ \text{Å}.
\]

Relative to \(z_e\), the shifts are 0.60 mÅ for \(z_s\) and 1.27 mÅ for \(z_0\), a ratio of 0.47.

To explain this, let \(x\) be the stretching displacement and expand \(\langle1/I\rangle\) to second order:

\[
\varepsilon\approx2m_rR\langle x\rangle+m_r\langle x^2\rangle
-\frac{4m_r^2R^2}{I_b}\langle x^2\rangle .
\]

For \(V=\tfrac12kx^2+\tfrac16gx^3\), the mean force vanishes in a stationary state, so \(\langle x\rangle=-g\langle x^2\rangle/(2k)\). At leading order \(\langle x^2\rangle=\hbar/(2\sqrt{km_r})\). If SiH₃ were a point mass, \(m_rR^2/I_b\) would equal 1, and every term of \(\varepsilon\) would vary as \(\sqrt{m_r}\).

Now let \(\varepsilon\propto m_r^p\). For a small change \(\Delta m_r\),

\[
\Delta I_0\approx\Delta m_r\left(R^2+\frac{p\,\varepsilon}{m_r}\right).
\]

The change of reduced mass is

\[
\Delta m_r=m_f\left(\frac{m_{\rm Cl}+\Delta m}{M+\Delta m}-\frac{m_{\rm Cl}}{M}\right)
=\frac{m_f^2\,\Delta m}{M(M+\Delta m)}
=\mu\left(\frac{m_f}{M}\right)^2,
\]

where \(M-m_{\rm Cl}=m_f\) was used. Dividing \(\Delta I_0\) by \(\mu\) gives

\[
z_s^2-z_e^2\approx p\,(z_0^2-z_e^2).
\]

With \(p=\tfrac12\), the substitution coordinate lies about halfway between the other two. Most of \(\varepsilon\) cancels in the difference of moments, but its isotopic change does not.

The finite size of SiH₃ lowers \(p\) slightly. Here \(I_f\) is 4.6% of \(I_b\), so \(m_rR^2/I_b\) rises a little with \(m_r\). It multiplies the negative term of \(\varepsilon\), which slows the growth of \(\varepsilon\). The values of \(\varepsilon\) for the two species, 0.18836 and 0.19066 u Å², give \(p=0.47\), in agreement with the ratio of shifts.

## (g) Centrifugal distortion

**In the same model the distortion constants are \(D=3.625\) kHz and \(D'=3.459\) kHz. How far does \(z_s\) move if half the frequency of the \(J=0\to1\) line is taken for \(B_0\)?**

*Model answer.* With no angular momentum about the figure axis, the levels are \(E/h=B_0J(J+1)-D[J(J+1)]^2\). The line lies at \(2B_0-4D\), and half of it is \(B_0-2D\). Each moment is then too large by about \(2\kappa D/B_0^2\), which is \(8.6\times10^{-5}\) u Å² for the parent. In one constant alone this would move \(z_s\) by \(2\times10^{-5}\) Å in magnitude. With both constants treated alike,

\[
\delta z_s\approx\frac{\kappa}{\mu z_s}\left(\frac{D'}{B_0'^2}-\frac{D}{B_0^2}\right)
\approx5\times10^{-8}\ \text{Å}.
\]

The cancellation has a simple origin. Stretching lowers the rotational energy by \((h\,dB/dx)^2[J(J+1)]^2/(2k)\), so \(D=h(dB/dx)^2/(2k)\). For a point-like partner, both \(B\) and \(dB/dx\) vary as \(1/m_r\), and \(D/B^2\) does not depend on the isotope.

## (h) Use with a real spectrum

**Which of these effects limits the result for real chlorosilane?**

*Model answer.* The rigid model puts the \(J=0\to1\) lines near 13.06 and 12.74 GHz. These values are no substitute for measured ones: Hartree–Fock theory omits electron correlation, and the basis is small. With the SiH₃ group held fixed, the def2-TZVP basis shortens \(r_{\rm SiCl}\) to about 2.058 Å, raises the parent line to about 13.24 GHz and raises \(D\) to about 3.8 kHz; MP2 in def2-SVP gives about 2.064 Å and 13.18 GHz. The stretch shift of 0.6 mÅ and the value \(p=0.47\) hardly change. Chlorine's nuclear quadrupole moment also splits the real lines, and this structure must be analysed before \(B\) is extracted. An uncorrected error of 1 MHz in one constant would move \(z\) by about 3 mÅ.

Once that is done, the rigid-molecule assumption matters more than kHz-level errors. The stretch alone shifts \(z\) by 0.6 mÅ, over a hundred times the error found in (e). This is a partial estimate, since the rocking and internal SiH₃ vibrations are left out. Each further 0.001 u Å² in the difference of moments would move \(z\) by 0.26 mÅ. For a real spectrum, the substitution coordinate should therefore not be read as an equilibrium coordinate at the precision of the measured frequencies.
